# Saturation intensity of a rubidium atom and a room-temperature dye: verification in Python

```python
"""Saturation intensity of a driven emitter.

Result under test: for a closed, radiatively broadened two-level transition
driven on resonance with matched polarisation,
    I_sat = pi h c Gamma / (3 lambda^3),
where Gamma is the spontaneous decay rate and lambda the wavelength.
I_sat is the intensity giving half the strong-drive excited population.
For a dye with coherence decay gamma, fluorescence yield eta and fast
vibrational relaxation, and with stimulated emission from the relaxed
excited level neglected, the aligned-dipole result in atomic units is
    I_dye = omega^3 gamma / (3 pi c^2 eta).
Algebra uses atomic units (hbar = e = m_e = 4 pi epsilon_0 = 1).
Rubidium line data are measured inputs; dye data are round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

hartree_ev = const.value("Hartree energy in eV")
bohr_angstrom = const.value("Bohr radius") * 1e10
time_unit = const.value("atomic unit of time")
c_au = 1 / const.alpha
hbar_ev = const.hbar / const.e
flux_ev = hartree_ev / time_unit / bohr_angstrom**2  # eV/(s A^2)
flux_mw = flux_ev * const.e * 1e20 * 0.1             # mW/cm^2
field_unit = hartree_ev / bohr_angstrom              # V/A


def steady_state(hamiltonian, jumps):
    """Steady density matrix of a Lindblad equation, row-major vectors."""
    size = len(hamiltonian)
    one = np.eye(size)
    generator = -1j * (np.kron(hamiltonian, one)
                       - np.kron(one, hamiltonian.T))
    for jump in jumps:
        product = jump.conj().T @ jump
        generator += np.kron(jump, jump.conj())
        generator -= 0.5 * (np.kron(product, one)
                            + np.kron(one, product.T))
    generator[0] = one.ravel()   # redundant equation replaced by trace = 1
    rhs = np.zeros(size**2, complex)
    rhs[0] = 1
    return np.linalg.solve(generator, rhs).reshape(size, size)


def transition(size, final, initial, rate):
    jump = np.zeros((size, size), complex)
    jump[final, initial] = np.sqrt(rate)
    return jump


def two_level(rabi, decay, pure_dephasing=0.0):
    hamiltonian = np.array([[0, rabi / 2], [rabi / 2, 0]], complex)
    jumps = [transition(2, 0, 1, decay),
             transition(2, 1, 1, 2 * pure_dephasing)]
    return steady_state(hamiltonian, jumps)


def box_mode_rate(omega, dipole):
    """Golden-rule decay rate by explicit summation over modes of a box."""
    radius, half_width = 40, 2
    length = 2 * np.pi * c_au * radius / omega
    axis = np.arange(-43, 44)
    points = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    norm = np.sqrt((points**2).sum(axis=1))
    keep = np.abs(norm - radius) < half_width
    direction = points[keep] / norm[keep, None]
    mode_omega = 2 * np.pi * c_au * norm[keep] / length
    pol_1 = np.cross(direction, np.array([0.31, 0.52, 0.79]))
    pol_1 /= np.linalg.norm(pol_1, axis=1)[:, None]
    pol_2 = np.cross(direction, pol_1)
    overlap = np.abs(pol_1 @ dipole)**2 + np.abs(pol_2 @ dipole)**2
    coupling_sq = 2 * np.pi * mode_omega / length**3 * overlap
    window = omega * 2 * half_width / radius
    return 2 * np.pi * coupling_sq.sum() / window


# Inputs
rb_wavelength = 7802.4      # angstrom, measured input
rb_width = 2.509e-8         # eV, measured input: hbar Gamma
dye_energy = 2.0            # eV
dye_gamma_ev = 0.1          # eV, half width at half maximum
dye_decay_ev = 2e-7         # eV, total excited-state decay
dye_yield = 0.5
dye_relax_ev = 0.01         # eV, vibrational relaxation

# Rubidium, atomic-unit road
rb_omega = 2 * np.pi * c_au / (rb_wavelength / bohr_angstrom)
rb_decay = rb_width / hartree_ev
rb_dipole = np.sqrt(3 * c_au**3 * rb_decay / (4 * rb_omega**3))

# Spontaneous rate: explicit mode sum for linear and circular dipoles
linear = np.array([0, 0, 1], complex)
circular = np.array([1, 1j, 0]) / np.sqrt(2)
mode_rates = [box_mode_rate(rb_omega, rb_dipole * v)
              for v in (linear, circular)]
for rate in mode_rates:
    # 1 percent: finite shell width and discrete lattice of modes
    assert abs(rate / rb_decay - 1) < 0.01

# Intensity: time-averaged energy flux of the real field, E0 = 1
phase = np.linspace(0, 2 * np.pi, 400, endpoint=False)
for polarisation in (linear, circular):
    field = np.real(np.exp(-1j * phase)[:, None] * polarisation)
    flux = c_au / (4 * np.pi) * (field**2).sum(axis=1).mean()
    assert abs(flux / (c_au / (8 * np.pi)) - 1) < 1e-12

# Population law with and without pure dephasing
for rabi, dephasing in ((0.3, 0.0), (1.7, 0.0), (0.9, 2.5), (6.0, 20.0)):
    s_value = rabi**2 / (0.5 + dephasing)
    population = two_level(rabi, 1.0, dephasing)[1, 1].real
    assert abs(population - s_value / (2 * (1 + s_value))) < 1e-10

# Laboratory frame, full cosine drive, no rotating-wave approximation
lab_omega, lab_rabi = 100.0, np.sqrt(0.5)


def lab_equations(time, state):
    excited, real_part, imag_part = state
    drive = lab_rabi * np.cos(lab_omega * time)
    return [-2 * drive * imag_part - excited,
            lab_omega * imag_part - real_part / 2,
            -lab_omega * real_part - drive * (1 - 2 * excited)
            - imag_part / 2]


last_cycles = 15 - 2 * np.pi / lab_omega * np.linspace(10, 0, 1001)
lab_run = solve_ivp(lab_equations, (0, 15), [0, 0, 0], method="DOP853",
                    t_eval=last_cycles, rtol=1e-8, atol=1e-10)
lab_population = lab_run.y[0].mean()
# 0.002: counter-rotating terms and the remaining transient
assert abs(lab_population - 0.25) < 2e-3


# Rubidium saturation: numerical search against the closed formula
def rb_state(intensity):
    rabi = rb_dipole * np.sqrt(8 * np.pi * intensity / c_au)
    return two_level(rabi / rb_decay, 1.0)


rb_ceiling = rb_state(1e-13)[1, 1].real
assert abs(rb_ceiling - 0.5) < 1e-4
log_found = brentq(lambda x: rb_state(10**x)[1, 1].real - rb_ceiling / 2,
                   -22, -14, xtol=1e-12)
rb_found = 10**log_found * flux_mw
wavelength_m = rb_wavelength * 1e-10
gamma_si = rb_width / hbar_ev
rb_formula_si = (np.pi * const.h * const.c * gamma_si
                 / (3 * wavelength_m**3))
rb_mw = rb_formula_si * 0.1
rb_ev = rb_formula_si / const.e * 1e-20
# 1e-4: the strong-drive limit is taken at a finite intensity
assert abs(rb_found / rb_mw - 1) < 1e-4
assert abs(rb_mw - 1.67) < 0.005

# Weak-field cross-section from the power absorbed through the coherence
weak = 1e-6 * rb_mw / flux_mw
weak_rabi = rb_dipole * np.sqrt(8 * np.pi * weak / c_au)
weak_rate = weak_rabi * abs(rb_state(weak)[1, 0].imag)
sigma_numeric = rb_omega * weak_rate / weak * bohr_angstrom**2
rb_sigma = 3 * rb_wavelength**2 / (2 * np.pi)
assert abs(sigma_numeric / rb_sigma - 1) < 1e-5
rb_energy = rb_omega * hartree_ev
assert abs(rb_energy * gamma_si / (2 * sigma_numeric) / rb_ev - 1) < 1e-5

# Dye: ground, hot excited and relaxed excited levels
dye_omega = dye_energy / hartree_ev
dye_gamma = dye_gamma_ev / hartree_ev
dye_decay = dye_decay_ev / hartree_ev
dye_dipole = np.sqrt(3 * c_au**3 * dye_yield * dye_decay
                     / (4 * dye_omega**3))
relax = dye_relax_ev / dye_decay_ev
pure = dye_gamma_ev / dye_decay_ev - relax / 2


def dye_state(intensity):
    rabi = dye_dipole * np.sqrt(8 * np.pi * intensity / c_au) / dye_decay
    hamiltonian = np.zeros((3, 3), complex)
    hamiltonian[0, 1] = hamiltonian[1, 0] = rabi / 2
    jumps = [transition(3, 2, 1, relax), transition(3, 0, 2, 1.0),
             transition(3, 1, 1, 2 * pure)]
    return steady_state(hamiltonian, jumps)


def dye_excited(intensity):
    return 1 - dye_state(intensity)[0, 0].real


dye_ceiling = dye_excited(1e-7)
assert abs(dye_ceiling - 1) < 1e-3
dye_log = brentq(lambda x: dye_excited(10**x) - 0.5, -14, -8, xtol=1e-12)
dye_au = dye_omega**3 * dye_gamma / (3 * np.pi * c_au**2 * dye_yield)
# 0.001: vibrational relaxation is fast but finite
assert abs(10**dye_log / dye_au - 1) < 1e-3
dye_weak = 1e-4 * dye_au
dye_rabi = dye_dipole * np.sqrt(8 * np.pi * dye_weak / c_au)
dye_rate = dye_rabi * abs(dye_state(dye_weak)[1, 0].imag)
dye_sigma_numeric = dye_omega * dye_rate / dye_weak
dye_sigma = (3 * np.pi * c_au**2 * dye_yield * dye_decay
             / (dye_omega**2 * dye_gamma))
# 0.001: residual saturation at the probe intensity
assert abs(dye_sigma_numeric / dye_sigma - 1) < 1e-3

# Ratio from separately solved emitters against the product of factors
frequency_factor = (dye_energy / rb_energy)**3
width_factor = 2 * dye_gamma_ev / rb_width
relaxation_factor = 2.0
yield_factor = 1 / dye_yield
ratio = 10**dye_log / 10**log_found
product = (frequency_factor * width_factor * relaxation_factor
           * yield_factor)
assert abs(ratio / product - 1) < 2e-3

# Tumbling: rotational diffusion of the excited fraction, decay rate = 1
order = np.arange(12)
off = (order[:-1] + 1) / np.sqrt((2 * order[:-1] + 1)
                                 * (2 * order[:-1] + 3))
cosine = np.diag(off, 1) + np.diag(off, -1)
cos_squared = cosine @ cosine
diffusion = 1000.0 * np.diag(order * (order + 1))


def tumbling_population(aligned_pump):
    matrix = diffusion + np.eye(12) + aligned_pump * cos_squared
    return np.linalg.solve(matrix, aligned_pump * cos_squared[:, 0])[0]


tumbling_factor = brentq(lambda r: tumbling_population(r) - 0.5, 0.1, 20)
assert abs(tumbling_factor - 3) < 3e-3   # diffusion is fast but finite

# Gaussian and Lorentzian bands with equal area and equal full width
gauss_area = quad(lambda x: np.exp(-4 * np.log(2) * x**2),
                  -np.inf, np.inf)[0]
lorentz_area = quad(lambda x: 1 / (1 + 4 * x**2), -np.inf, np.inf)[0]
shape_factor = lorentz_area / gauss_area
assert abs(shape_factor - np.sqrt(np.pi * np.log(2))) < 1e-7

rb_field = np.sqrt(8 * np.pi * rb_mw / flux_mw / c_au) * field_unit
rb_rabi_ev = rb_dipole * bohr_angstrom * rb_field
print("RUBIDIUM D2 CYCLING LINE (measured inputs)")
print(f"wavelength = {rb_wavelength:.1f} angstrom")
print(f"natural width hbar Gamma = {rb_width:.3e} eV")
print(f"photon energy = {rb_energy:.4f} eV")
print(f"decay rate Gamma = {gamma_si:.3e} 1/s")
print(f"transition dipole = {rb_dipole * bohr_angstrom:.3f} e angstrom")
print(f"weak-field cross-section = {rb_sigma:.3e} angstrom^2")
print(f"I_sat = {rb_ev:.3f} eV/(s angstrom^2)")
print(f"I_sat converted = {rb_mw:.3f} mW/cm^2")
print(f"I_sat from numerical search = {rb_found:.3f} mW/cm^2")
print(f"field amplitude at I_sat = {rb_field:.3e} V/angstrom")
print(f"hbar Omega at I_sat = {rb_rabi_ev:.3e} eV")
print(f"photons scattered at I_sat = {gamma_si / 4:.3e} 1/s")
print("CHECKS")
print(f"mode-sum/formula rate, linear = {mode_rates[0] / rb_decay:.4f}")
print(f"mode-sum/formula rate, circular = {mode_rates[1] / rb_decay:.4f}")
print(f"population at s=1, full cosine drive = {lab_population:.4f}")
print("MODEL DYE (chosen inputs)")
print(f"photon energy = {dye_energy:.1f} eV")
print(f"coherence decay hbar gamma = {dye_gamma_ev:.2f} eV")
print(f"excited-state decay = {dye_decay_ev:.1e} eV")
print(f"fluorescence yield = {dye_yield:.1f}")
print(f"vibrational relaxation = {dye_relax_ev:.2f} eV")
print(f"transition dipole = {dye_dipole * bohr_angstrom:.3f} e angstrom")
print(f"aligned cross-section = {dye_sigma * bohr_angstrom**2:.3f}"
      " angstrom^2")
print(f"I_dye aligned = {dye_au * flux_ev:.3e} eV/(s angstrom^2)")
print(f"I_dye aligned converted = {dye_au * flux_mw:.3e} mW/cm^2")
print(f"I_dye tumbling = {3 * dye_au * flux_ev:.3e} eV/(s angstrom^2)")
print(f"I_dye tumbling converted = {3 * dye_au * flux_mw:.3e} mW/cm^2")
print("COMPARISON")
print(f"frequency factor = {frequency_factor:.3f}")
print(f"width factor 2 gamma/Gamma = {width_factor:.3e}")
print(f"relaxation factor = {relaxation_factor:.1f}")
print(f"yield factor = {yield_factor:.1f}")
print(f"I_dye/I_sat, aligned, product = {product:.3e}")
print(f"I_dye/I_sat, aligned, numerical = {ratio:.3e}")
print(f"I_dye/I_sat, tumbling = {3 * product:.3e}")
print(f"tumbling factor from diffusion = {tumbling_factor:.4f}")
print(f"Gaussian/Lorentzian peak ratio = {shape_factor:.3f}")
print("all assertions hold")
```

Running it gives:

```
RUBIDIUM D2 CYCLING LINE (measured inputs)
wavelength = 7802.4 angstrom
natural width hbar Gamma = 2.509e-08 eV
photon energy = 1.5891 eV
decay rate Gamma = 3.812e+07 1/s
transition dipole = 1.582 e angstrom
weak-field cross-section = 2.907e+07 angstrom^2
I_sat = 1.042 eV/(s angstrom^2)
I_sat converted = 1.669 mW/cm^2
I_sat from numerical search = 1.669 mW/cm^2
field amplitude at I_sat = 1.122e-08 V/angstrom
hbar Omega at I_sat = 1.774e-08 eV
photons scattered at I_sat = 9.530e+06 1/s
CHECKS
mode-sum/formula rate, linear = 1.0004
mode-sum/formula rate, circular = 1.0004
population at s=1, full cosine drive = 0.2500
MODEL DYE (chosen inputs)
photon energy = 2.0 eV
coherence decay hbar gamma = 0.10 eV
excited-state decay = 2.0e-07 eV
fluorescence yield = 0.5
vibrational relaxation = 0.01 eV
transition dipole = 2.237 e angstrom
aligned cross-section = 9.175 angstrom^2
I_dye aligned = 6.624e+07 eV/(s angstrom^2)
I_dye aligned converted = 1.061e+08 mW/cm^2
I_dye tumbling = 1.987e+08 eV/(s angstrom^2)
I_dye tumbling converted = 3.184e+08 mW/cm^2
COMPARISON
frequency factor = 1.994
width factor 2 gamma/Gamma = 7.971e+06
relaxation factor = 2.0
yield factor = 2.0
I_dye/I_sat, aligned, product = 6.357e+07
I_dye/I_sat, aligned, numerical = 6.357e+07
I_dye/I_sat, tumbling = 1.907e+08
tumbling factor from diffusion = 3.0004
Gaussian/Lorentzian peak ratio = 1.476
all assertions hold
```
